\section*{Oxygen vacancies in stoichiometric indium oxide with Schottky disorder}

\section{The problem}

A crystal of indium oxide, In$_2$O$_3$, is held at a fixed high temperature. Its composition is exactly stoichiometric, and its atomic defects are vacancies on the indium and oxygen sites, created together by the Schottky reaction
\begin{equation}
\text{perfect crystal}\;\rightleftharpoons\;2\,V_{\rm In}^{3-}+3\,V_{\rm O}^{2+}.
\label{reaction}
\end{equation}
The removed atoms, two indium and three oxygen, form one new formula unit at the surface. The superscripts give the charge of each vacancy relative to the perfect lattice, in units of the elementary charge. The vacancies are dilute and do not interact.

Let $a=[V_{\rm In}]$ and $y=[V_{\rm O}]$ be the numbers of vacancies per volume, and let
\begin{equation}
K=a^2y^3
\label{K}
\end{equation}
be known. Find $y$ in terms of $K$. Then evaluate it at 1500 K for a free energy of 15 eV per set of five vacancies, and decide what has to be true of a real crystal for the answer to apply.

\section{A tempting solution}

Reaction (\ref{reaction}) contains two indium vacancies and three oxygen vacancies. One may copy these coefficients in front of the concentrations:
\begin{equation}
2a=3y\qquad\text{(wrong)},
\label{wrong}
\end{equation}
so that $a=3y/2$. Equation (\ref{K}) then gives
\begin{equation}
K=\left(\frac{3y}{2}\right)^2y^3=\frac94\,y^5,
\qquad
y=\left(\frac{4K}{9}\right)^{1/5}\qquad\text{(wrong)}.
\end{equation}
The units are right, the power of $K$ is right, and the pair $(a,y)$ satisfies (\ref{K}). None of these checks can expose the error.

\section{Where it fails}

The coefficients in (\ref{reaction}) say how many vacancies of each kind one event produces. After $q$ events in a volume $\Omega$ there are $2q$ indium vacancies and $3q$ oxygen vacancies, so
\begin{equation}
a=\frac{2q}{\Omega},\qquad y=\frac{3q}{\Omega},\qquad \frac ay=\frac23 .
\end{equation}
The more numerous species is oxygen, whereas (\ref{wrong}) makes it indium. The coefficients belong under the concentrations, $a/2=y/3$, not in front of them.

The charge confirms the diagnosis. With $a=3y/2$ the vacancies carry the charge density, in elementary charges,
\begin{equation}
2y-3a=2y-\frac92y=-\frac52y ,
\end{equation}
although every event in (\ref{reaction}) is neutral: $2(-3)+3(+2)=0$.

\section{The right solution}

\subsection{The ratio from counting atoms}

Let $N$ be the number of formula units of lattice sites per volume. There are $2N$ indium sites and $3N$ oxygen sites, of which $2N-a$ and $3N-y$ are occupied. Stoichiometry fixes the ratio of atoms:
\begin{equation}
\frac{2N-a}{3N-y}=\frac23 .
\end{equation}
Multiplying out gives $6N-3a=6N-2y$, and therefore
\begin{equation}
3a=2y,\qquad a=\frac23y .
\label{ratio}
\end{equation}

Neutrality can give the same relation, but that route needs care. With $n$ electrons and $p$ holes per volume, neutrality reads
\begin{equation}
2y+p=3a+n .
\label{neutral}
\end{equation}
This reduces to (\ref{ratio}) if $n=p$, or approximately if $|n-p|$ is small beside $2y$. Neutrality alone does not fix $a/y$. Stoichiometry does, and (\ref{neutral}) then requires $n=p$.

\subsection{The concentration}

Inserting (\ref{ratio}) into (\ref{K}),
\begin{equation}
K=\left(\frac{2y}{3}\right)^2y^3=\frac49\,y^5 .
\end{equation}
Multiplying by $9/4$ and taking the fifth root,
\begin{equation}
\boxed{\,y=[V_{\rm O}]=\left(\frac{9K}{4}\right)^{1/5}\,}
\label{result}
\end{equation}
The function $y^5$ increases steadily for $y>0$, so this is the single positive solution. The tempting answer is smaller by the factor
\begin{equation}
\left(\frac{4/9}{9/4}\right)^{1/5}=\left(\frac49\right)^{2/5}=0.72 .
\end{equation}

\section{Why $K$ is a constant, and what it equals}

Equation (\ref{result}) is useful because, for vacancies that do not interact, $K$ depends on temperature but not on composition. This follows from counting arrangements.

Take a crystal with $2M$ indium atoms and $3M-e$ oxygen atoms, where $e$ is the number of oxygen atoms missing from the stoichiometric composition. If $q$ Schottky events have occurred, there are $2(M+q)$ indium sites with $2q$ vacancies, and $3(M+q)$ oxygen sites with $3q+e$ vacancies. The number of arrangements is
\begin{equation}
W=\frac{[2(M+q)]!}{(2q)!\,(2M)!}\;\frac{[3(M+q)]!}{(3q+e)!\,(3M-e)!}.
\end{equation}
Let $G$ be the free energy of one event without this entropy of arrangement. The part of the free energy that depends on $q$ is $F=qG-kT\ln W$. An event is neutral, so the numbers of electrons and holes stay fixed as $q$ varies.

For large $z$, $d(\ln z!)/dz\approx\ln z$. Hence
\begin{align}
\frac{d\ln W}{dq}
&=2\ln[2(M+q)]-2\ln(2q)\nonumber\\
&\quad+3\ln[3(M+q)]-3\ln(3q+e)\nonumber\\
&=-2\ln x_{\rm In}-3\ln x_{\rm O},
\end{align}
where $x_{\rm In}$ and $x_{\rm O}$ are the vacant fractions of the two kinds of site. Setting $dF/dq=0$ gives $G+kT(2\ln x_{\rm In}+3\ln x_{\rm O})=0$, or
\begin{equation}
x_{\rm In}^2x_{\rm O}^3=e^{-G/kT}.
\label{massaction}
\end{equation}
Both fractions grow with $q$, so $dF/dq$ changes from negative to positive here and $F$ has a minimum. The number $e$ has dropped out: the product is the same for any small departure from stoichiometry.

Since $a=2Nx_{\rm In}$ and $y=3Nx_{\rm O}$,
\begin{equation}
K=(2N)^2(3N)^3e^{-G/kT}=108\,N^5e^{-G/kT}.
\label{Kvalue}
\end{equation}
Putting this into (\ref{result}) and using $\tfrac94\times108=243=3^5$,
\begin{equation}
y=3N\,e^{-G/5kT}.
\label{thermal}
\end{equation}
The exponent contains $G/5$, the average free energy per vacancy in the set.

This form exposes a second trap. At stoichiometry $x_{\rm In}=(2y/3)/(2N)=y/(3N)=x_{\rm O}$: the two vacant fractions are equal, because the two sublattices differ in size by the same ratio as the vacancy numbers. If the constant is defined with site fractions, $K_x=x_{\rm In}^2x_{\rm O}^3$, then $x_{\rm O}=K_x^{1/5}$ with no factor $9/4$. Keeping the factor would make the answer too large by $(9/4)^{1/5}=1.176$. Equation (\ref{result}) belongs to concentrations per volume or per formula unit.

The result was tested without Stirling's approximation, by averaging over $q$ with the weights $We^{-qG/kT}$ at $e=0$ and a vacant fraction near $10^{-3}$. The ratio of the mean concentration to (\ref{result}) was 0.9990 for $10^5$ formula units and 0.9999 for $10^6$. The difference from one falls tenfold as the crystal grows tenfold.

\section{Numbers at 1500 K}

The cubic cell of indium oxide has an edge of roughly 1.01 nm and holds 16 formula units, so
\begin{equation}
N=\frac{16}{(1.01\times10^{-7}\ {\rm cm})^3}=1.553\times10^{22}\ {\rm cm^{-3}} .
\end{equation}
The thermal energy is $kT=0.12926$ eV, and $G/kT=15/0.12926=116.045$. Equation (\ref{Kvalue}) gives
\begin{equation}
K=108\,(1.553\times10^{22})^5\,e^{-116.045}\ {\rm cm^{-15}}=3.90\times10^{62}\ {\rm cm^{-15}} .
\end{equation}
Then $9K/4=8.78\times10^{62}=878\times10^{60}$ in the same unit, and
\begin{align}
y&=(878)^{1/5}\times10^{12}\ {\rm cm^{-3}}=3.9\times10^{12}\ {\rm cm^{-3}},\\
a&=\tfrac23y=2.6\times10^{12}\ {\rm cm^{-3}} .
\end{align}
This is about four oxygen vacancies per cubic micrometre, or a fraction $8\times10^{-11}$ of the oxygen sites. The vacancies are dilute in number; whether they are also independent is a separate question, taken up below.

The value of $G$ is a round choice, and the result depends on it strongly. By (\ref{thermal}), lowering $G$ by 1 eV multiplies $y$ by $e^{1/(5\times0.12926)}=4.7$. At 300 K, with $G$ unchanged, the equilibrium concentration would be $2\times10^{-28}$ cm$^{-3}$, which means no vacancies at all in any real sample. Vacancies present in a film at room temperature must therefore have another origin, such as a departure from stoichiometry or freezing-in from a higher temperature.

\section{How stoichiometric is stoichiometric?}

\subsection{A small oxygen deficiency}

Define the oxygen deficiency per volume as $d=y-\tfrac32a$. It vanishes at stoichiometry, and (\ref{neutral}) gives $2d=2y-3a=n-p$. Write $y_0$ for the stoichiometric value (\ref{result}). With $a=\tfrac23(y-d)$ and the same $K$,
\begin{equation}
\frac49(y-d)^2y^3=K=\frac49y_0^5
\quad\Rightarrow\quad
y^3(y-d)^2=y_0^5 .
\label{quintic}
\end{equation}
For small $d$, set $y=y_0+\delta$ and keep first-order terms:
\begin{equation}
3\delta+2(\delta-d)=0,\qquad \delta=\frac25d .
\end{equation}
A rise of $y$ by 1\% thus needs $d\approx0.025\,y_0$. The full equation (\ref{quintic}) gives $d=9.6\times10^{10}$ cm$^{-3}$, which is two missing oxygen atoms per $10^{12}$ oxygen sites.

Thermal carriers show how severe this is. For band masses $m_e$ and $m_h$,
\begin{equation}
n_i=2\left(\frac{kT}{2\pi\hbar^2}\right)^{3/2}(m_em_h)^{3/4}e^{-E_g/2kT}.
\end{equation}
Rough values for the hot crystal, a gap of 2.0 eV and masses of 0.2 and 2.0 free-electron masses, give $n_i=6\times10^{16}$ cm$^{-3}$. This is $1.6\times10^4$ times $y_0$. The carriers leave the form of (\ref{result}) intact as long as $n=p$, but a 1\% accuracy in $y$ needs $|n-p|$ below about $2d=1.9\times10^{11}$ cm$^{-3}$, or three millionths of $n_i$. They also change the value of $K$, because they screen the charged vacancies. With a relative permittivity of 9 the Debye length is $\lambda=23$ nm, and a charge $ze$ gains the energy $-z^2e^2/(8\pi\varepsilon\lambda)$. Since $\sum z^2=2\times9+3\times4=30$ for the set of five, $G$ is lowered by about 0.10 eV, which multiplies $K$ by 2.2 and $y$ by about 1.17. This shift is left out of the numbers in this text.

\subsection{Exchange with oxygen gas}

A crystal in contact with oxygen at pressure $P$ can lose oxygen by
\begin{equation}
{\rm O_O}\rightleftharpoons\tfrac12{\rm O_2}+V_{\rm O}^{2+}+2e^- ,
\end{equation}
where ${\rm O_O}$ is an oxygen ion on its site. At fixed temperature its mass-action law is $P^{1/2}yn^2={\rm const}$, and $a=K^{1/2}y^{-3/2}$ follows from (\ref{K}). Thus
\begin{equation}
y\propto P^{-1/2}n^{-2},\qquad a\propto P^{3/4}n^3 .
\end{equation}
There are two limits.

If vacancies far outnumber carriers, (\ref{neutral}) becomes $2y\approx3a$ and $y$ stays at $y_0$ over a range of pressures. The electron density adjusts as $n\propto P^{-1/4}$.

If carriers far outnumber vacancies, $n\approx p\approx n_i$ is nearly fixed and $y\propto P^{-1/2}$. The value $y_0$ then occurs at one pressure, and a 2\% change of $P$ moves $y$ by 1\%.

Solving (\ref{neutral}) in full, for a tenfold increase of $P$ from the stoichiometric point, multiplies $y$ by 0.9999 when $n_i/y_0\approx3\times10^{-4}$ and by 0.317 when $n_i/y_0\approx3\times10^3$. The second limit predicts $10^{-1/2}=0.316$. The example at 1500 K belongs to the second limit.

\section{Other defects}

\subsection{Oxygen interstitials}

The lattice has one empty oxygen-like site per formula unit. An oxygen ion can move there and leave a vacancy behind. If $z$ is the concentration of such interstitials and $G_F$ the free energy of a vacancy--interstitial pair, the dilute mass-action law is $yz=3N^2e^{-G_F/kT}$. Counting atoms now gives $y-z=\tfrac32a$. With $u=y/y_0$ and $\tfrac32a=y_0u^{-3/2}$,
\begin{equation}
u-\frac cu=u^{-3/2},\qquad c=\frac{3N^2e^{-G_F/kT}}{y_0^2}.
\end{equation}
For $G_F=6$ eV, the same 3 eV per defect as in the Schottky set, (\ref{thermal}) gives $c=1/3$ and the solution is $u=1.13$. The effect stays below 1\% if $G_F$ exceeds $\tfrac25G+0.33$ eV at 1500 K, which is 6.33 eV for $G=15$ eV. Below this threshold it grows fast: for $G=22$ eV and $G_F=6.4$ eV, $y$ is about $6\times10^3$ times the Schottky value. Schottky dominance is thus a condition on energies, and the formula cannot supply it.

\subsection{Neutral vacancies}

An oxygen vacancy may hold two electrons. Let the level for a direct change between the doubly charged and the neutral state lie 0.5 eV below the conduction band, an assumed value, and let both states be non-degenerate. The state with one electron is left out at first. In the stoichiometric crystal $n\approx p\approx n_i$, since the electrons held by neutral vacancies are very few beside $n_i$. Equating the Boltzmann expressions for $n$ and $p$ puts the Fermi level below the conduction band by $E_g/2-\tfrac34kT\ln(m_h/m_e)=0.777$ eV. A neutral vacancy holds two electrons more than an ionized one, so the ratio of neutral to ionized vacancies is
\begin{equation}
f=e^{-2(0.777-0.5)/0.12926}=0.014 .
\end{equation}
If $y$ and $K$ refer to the ionized vacancies, atom counting gives $a=\tfrac23(1+f)y$. Then $y$ changes by the factor $(1+f)^{-2/5}=0.9945$. The correction is small for these assumed values only: a gap of 1.6 eV, or a level 0.7 eV below the band, gives $f\approx0.3$ and a factor of 0.90.

Leaving out the singly charged vacancy is safe only if that state is sufficiently unstable. If each of the two electrons were bound by 0.5 eV, the singly charged state, with its two spin directions, would have the ratio $2e^{-(0.777-0.5)/0.12926}=0.23$ to the doubly charged one. With the singly charged and neutral states both counted, the factor on $y$ would be $(1+0.23+0.014)^{-2/5}\approx0.915$, a decrease of about 8.5\%.

\subsection{Bound vacancies}

Opposite charges attract. Each indium site has six oxygen neighbours, so for a binding energy $B$ the number of bound pairs per free indium vacancy is $6x_{\rm O}e^{B/kT}$ in the dilute limit. It reaches 1\% at
\begin{equation}
B=kT\ln\frac{0.01}{6x_{\rm O}}=2.17\ {\rm eV}.
\end{equation}
A Coulomb estimate for charges $3$ and $2$ at 0.22 nm, screened by a relative permittivity of 9, gives 4.4 eV. At that binding, with $x_{\rm O}$ kept at its ideal value, the ratio would be about $2\times10^5$, and the picture of isolated vacancies would collapse. Atom counting with the pairs included shows what pairing does to $y$: at the 1\% level the free oxygen vacancies rise by 0.1\% and their total by 0.8\%, while at 4.4 eV the free ones rise by a factor near $2\times10^3$. A macroscopic permittivity is unreliable at the distance of nearest neighbours, so this estimate does not settle the matter. Yet the same screened Coulomb energy, summed over the oxygen sites beyond the first six, from about 0.4 nm outward, already gives about 0.1 pairs per free indium vacancy. It shows that low concentration alone does not guarantee independent defects when the charges are this large.

\section{Beside real indium oxide}

The cell size, gap and masses above are rough values for crystalline indium oxide. The free energy $G$ is a model choice, and 1500 K is a temperature for firing ceramics, far above that at which thin films are usually made. Undoped films are typically n-type, with electron densities that vary widely with preparation; $10^{18}$ cm$^{-3}$ is a reasonable order of magnitude. Such a film need not be stoichiometric. Suppose that this density is present at 1500 K and comes from oxygen deficiency alone. Then $p=n_i^2/n=4\times10^{15}$ cm$^{-3}$ and $(n-p)/2=5.0\times10^{17}$ cm$^{-3}$. Equation (\ref{quintic}) gives $y=5.0\times10^{17}$ cm$^{-3}$, about $10^5$ times the Schottky value, while $a$ falls to $6\times10^4$ cm$^{-3}$ if $K$ keeps its ideal value. Screening at this density (Debye length near 5 nm) lowers $G$ by about 0.5 eV and would raise $a$ six to seven times. This $y$ counts only the ionized vacancies. With the level assumed above, and singly charged vacancies again left out, the ratio $f$ grows as $n^2$ and becomes $0.014\,(n/n_i)^2\approx4$, so there would be about four neutral vacancies for each ionized one. If the singly charged state bound by 0.5 eV were counted too, the doubly charged vacancies would fall to about $1.7\times10^{17}$ cm$^{-3}$. An amorphous film departs further from the model, since it has no fixed lattice of sites on which to count vacancies.

The value $3.9\times10^{12}$ cm$^{-3}$ is therefore the ideal Schottky concentration for the chosen $G$, not a prediction for a film. The numerical output below lists the values used.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Partition sum / law, 1e5 units: 0.99900
Partition sum / law, 1e6 units: 0.99990
Shift between these sizes: 9.0e-04
Error factor if 9/4 is used with site fractions: 1.176
Slope of V_O shift against deficiency d: 0.4001
V_O ratio for 10x pressure, few carriers: 0.9999
V_O ratio for 10x pressure, many carriers: 0.3173
Temperature: 1500 K
kT: 0.12926 eV
Cell edge: 1.01 nm
Quintet free energy G: 15.0 eV
Formula units N: 1.5529e+22 cm^-3
K: 3.9032e+62 cm^-15
9K/4: 8.7822e+62 cm^-15
Oxygen vacancies V_O: 3.8790e+12 cm^-3
Oxygen vacancies V_O: 3.879 per cubic micrometre
Indium vacancies V_In: 2.5860e+12 cm^-3
Vacant fraction of oxygen sites: 8.326e-11
Equilibrium V_O at 300 K: 1.9e-28 cm^-3
Hot band gap (rough): 2.0 eV
Electron, hole mass (rough): 0.2, 2.0 m_e
Intrinsic carriers n_i: 6.16e+16 cm^-3
n_i / V_O: 1.59e+04
Fermi level below conduction edge: 0.777 eV
Deficiency d raising V_O by 1%: 9.63e+10 cm^-3
Same d per oxygen site: 2.1e-12
Electron density of n-type case: 1.0e+18 cm^-3
V_O in n-type case: 4.98e+17 cm^-3
V_In in n-type case: 5.62e+04 cm^-3
Trial anti-Frenkel pair free energy: 6.0 eV
V_O factor with these interstitials: 1.129
Pair free energy for 1% effect: 6.33 eV
Assumed V_O level below conduction edge: 0.5 eV
Neutral / ionized V_O: 0.0138
Ionized V_O factor due to neutral ones: 0.9945
Binding giving 1% paired V_In: 2.17 eV
Relative permittivity (rough): 9
In-O distance (rough): 0.22 nm
Screened Coulomb binding (crude): 4.36 eV
Pairs per free V_In at that binding, ideal V_O: 2.3e+05
\end{verbatim}
